# Mouth-to-Bottom Coverage Difference During an Irreversible Langmuir Dose: a program that tests the result

```python
"""
Result under test: for quasi-steady diffusion in a closed hole with an inert
floor, the mouth-minus-bottom coverage difference during an irreversible
Langmuir dose never exceeds M^2/8, and for small
Thiele modulus M its maximum is (M^2/8)(1 - M^2/12), near half coverage.

Symbols: M2 = M^2 = L^2 (S/V) beta v / (4 D); L depth, S/V wall area per volume,
beta bare-wall reaction probability, v mean speed, D diffusivity.
x = depth/L from the mouth, y = 1 - x, theta = coverage, u = gas density
relative to its reference value, tau = dimensionless time,
exposure I = integral of u over tau, so that 1 - theta = exp(-I).
For a cylinder of diameter d with Knudsen diffusion, M2 = 3 beta (L/d)^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar


def sampled_peak(values):
    """Maximum of a smooth sampled curve, by a parabola through the top."""
    k = int(np.argmax(values))
    assert 0 < k < len(values) - 1
    a, b, c = values[k - 1:k + 2]
    return b + (a - c)**2 / (8 * (2 * b - a - c))


def simulate_dose(M2, mouth_density, end_time, cells=100, steps=150):
    """Direct quasi-steady diffusion and reaction; returns x and theta(t, x)."""
    h = 1 / cells
    dt = end_time / steps

    def rate(time, theta):
        free = 1 - theta
        bands = np.zeros((3, cells))
        bands[0, 1:] = 1
        bands[1] = -2 - h**2 * M2 * free[1:]
        bands[2, :-1] = 1
        bands[2, -2] = 2          # mirror condition at the closed end
        source = np.zeros(cells)
        source[0] = -mouth_density(time)
        inside = solve_banded((1, 1), bands, source)
        return free * np.concatenate(([mouth_density(time)], inside))

    theta = np.zeros(cells + 1)
    history = [theta]
    for step in range(steps):
        t = step * dt
        k1 = rate(t, theta)
        k2 = rate(t + dt / 2, theta + dt * k1 / 2)
        k3 = rate(t + dt / 2, theta + dt * k2 / 2)
        k4 = rate(t + dt, theta + dt * k3)
        theta = theta + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        history.append(theta)
    return np.linspace(0, 1, cells + 1), np.array(history)


def exposure_solution(bottom_exposure, M2, floor=0.0):
    """Integrate I'' = M2 (1 - exp(-I)) from bottom to mouth.
    floor = d/(4L) for a reactive floor, 0 for an inert one.
    Returns mouth exposure, difference, and mean wall coverage."""
    start_slope = -floor * M2 * np.expm1(-bottom_exposure)
    sol = solve_ivp(lambda y, s: [s[1], -M2 * np.expm1(-s[0])], (0, 1),
                    [bottom_exposure, start_slope], method="DOP853",
                    rtol=1e-11, atol=1e-14)
    mouth, slope = sol.y[:, -1]
    difference = -np.exp(-bottom_exposure) * np.expm1(bottom_exposure - mouth)
    return mouth, difference, (slope - start_slope) / M2


def largest_difference(M2, floor=0.0):
    """Peak difference, and mouth, bottom and mean coverage at the peak."""
    best = minimize_scalar(lambda b: -exposure_solution(b, M2, floor)[1],
                           bounds=(1e-6, 3), method="bounded",
                           options={"xatol": 1e-10})
    mouth, difference, mean = exposure_solution(best.x, M2, floor)
    return difference, -np.expm1(-mouth), -np.expm1(-best.x), mean


def stored_gas_peak(M2, gamma, cells=40):
    """Full time-dependent gas balance, hole empty of gas at the start."""
    h = 1 / cells

    def rate(t, state):
        u = np.concatenate(([1.0], state[:cells]))
        free = 1 - state[cells:]
        right = np.concatenate((u[2:], [u[-2]]))
        curvature = (u[:-1] - 2 * u[1:] + right) / h**2
        gas = (curvature - M2 * free[1:] * u[1:]) / (gamma * M2)
        return np.concatenate((gas, free * u))

    sol = solve_ivp(rate, (0, 1.5), np.zeros(2 * cells + 1), method="BDF",
                    t_eval=np.linspace(0, 1.5, 151), rtol=1e-7, atol=1e-10)
    assert sol.success
    return sampled_peak(sol.y[cells] - sol.y[-1])


def ballistic_peak(aspect, beta, reactive_floor, ring=0.1):
    """Free-molecular transport with diffuse re-emission in a closed cylinder.
    Lengths are in diameters; no diffusivity enters. The difference is taken
    between the first and last wall rings, so the peak depends slightly on
    the ring width."""
    n = int(round(aspect / ring))

    def disc_view(h):             # between equal coaxial discs at distance h
        return 1 / (np.sqrt(1 + h**2) + h)**2

    edges = ring * np.arange(n + 1)
    k = np.abs(np.subtract.outer(np.arange(n), np.arange(n)))
    view = np.zeros((n + 1, n + 1))
    view[:n, :n] = np.eye(n) + (disc_view(np.abs(k - 1) * ring)
                                - 2 * disc_view(k * ring)
                                + disc_view((k + 1) * ring)) / (4 * ring)
    to_mouth = np.append((disc_view(edges[:-1]) - disc_view(edges[1:]))
                         / (4 * ring), disc_view(aspect))
    view[:n, n] = to_mouth[:n][::-1]
    view[n, :n] = 4 * ring * to_mouth[:n][::-1]
    # without reaction the wall must see the outside flux everywhere
    still = np.linalg.solve(np.eye(n + 1) - view, to_mouth)
    assert np.max(np.abs(still - 1)) < 1e-8
    reactivity = np.full(n + 1, beta)
    if not reactive_floor:
        reactivity[n] = 0

    def flux(exposure):
        emitted = 1 - reactivity * np.exp(-exposure)
        return np.linalg.solve(np.eye(n + 1) - view * emitted, to_mouth)

    dt = 0.05
    exposure = np.zeros(n + 1)
    differences = [0.0]
    for _ in range(32):
        k1 = flux(exposure)
        k2 = flux(exposure + dt * k1 / 2)
        k3 = flux(exposure + dt * k2 / 2)
        k4 = flux(exposure + dt * k3)
        exposure = exposure + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        differences.append(np.exp(-exposure[n - 1]) - np.exp(-exposure[0]))
    return sampled_peak(np.array(differences))


# ---- worked example: inputs (rough process values, SI inside) ----
diameter, depth = 50e-9, 500e-9
beta = 1e-3
temperature = 523.0
torr = const.torr
pressure, total_pressure = 0.01 * torr, 1.0 * torr
site_density = 2.5e18
growth_nm = 0.05
cycles = 40
dose_time = 1.5
collision_diameter = 0.7e-9
molar_mass = 180.948 + 10 * 12.011 + 30 * 1.008 + 5 * 14.007  # Ta(N(CH3)2)5

mass = molar_mass * const.atomic_mass
kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * mass))
density = pressure / kT
diffusivity = diameter * speed / 3
aspect = depth / diameter
M2 = depth**2 * (4 / diameter) * beta * speed / (4 * diffusivity)
time_unit = site_density / (beta * density * speed / 4)
peak, mouth_cov, bottom_cov, mean_cov = largest_difference(M2)

# ---- direct simulation against the exposure equation; pulse shape ----
_, steady = simulate_dose(M2, lambda t: 1.0, 1.5)
_, ramp = simulate_dose(M2, lambda t: t, 1.6)
direct_peak = sampled_peak(steady[:, 0] - steady[:, -1])
ramp_peak = sampled_peak(ramp[:, 0] - ramp[:, -1])
assert abs(direct_peak / peak - 1) < 3e-4     # grid and sampling error
assert abs(ramp_peak / peak - 1) < 3e-4

# ---- leading-order depth profile at several times of a direct simulation ----
small = 0.02
x, history = simulate_dose(small, lambda t: 1.0, 1.5)
for index in (30, 70, 150):
    theta = history[index]
    predicted = small * theta[0] * (1 - theta[0]) * (x - x**2 / 2)
    error = np.max(np.abs(theta[0] - theta - predicted))
    assert error < 0.01 * predicted[-1]       # next order is relative M2

# ---- next-order terms, from the full exposure equation ----
small = 0.05
d_s, mouth_s, bottom_s, mean_s = largest_difference(small)
correction = (8 * d_s / small - 1) / small
assert abs(correction + 1 / 12) < 0.003
assert abs((mouth_s - 0.5) / small - 1 / 12) < 0.006
assert abs((bottom_s - 0.5) / small + 1 / 24) < 0.006
assert abs((mean_s - 0.5) / small) < 0.006

# ---- ceiling at any M, with inert and reactive floor ----
scan = {m: largest_difference(m)[0] for m in (0.1, 0.3, 1.0, 3.0, 6.0)}
for m, value in scan.items():
    assert value < m / 8
    for ratio in (2, 10):
        with_floor = largest_difference(m, 1 / (4 * ratio))[0]
        assert value < with_floor < m / 8 * (1 + 1 / (2 * ratio))
floor_small = largest_difference(0.01, 1 / (4 * aspect))[0]
assert abs(floor_small / (0.01 / 8) - 1 - 1 / (2 * aspect)) < 0.003

# ---- early dose: bottom-to-mouth coverage ratio, by direct simulation ----
_, early = simulate_dose(M2, lambda t: 1.0, 1e-4, steps=5)
early_ratio = early[-1, -1] / early[-1, 0]
assert abs(early_ratio - 1 / np.cosh(np.sqrt(M2))) < 1e-4

# ---- stored gas raises the small-M peak by (1 + gamma)^2 ----
gamma_test = 0.02
storage_ratio = stored_gas_peak(0.05, gamma_test) / d_s
assert abs(storage_ratio - (1 + gamma_test)**2) < 0.003

# ---- free-molecular transport approaches the diffusion result ----
ball_inert = ballistic_peak(aspect, beta, False)
ball_floor = ballistic_peak(aspect, beta, True)
long_aspect = 4 * aspect
ball_long = ballistic_peak(long_aspect, M2 / (3 * long_aspect**2), False)
assert abs(ball_long / peak - 1) < 0.10
assert abs(ball_long / peak - 1) < 0.5 * abs(ball_inert / peak - 1)

# ---- remaining example numbers ----
end_exposure = dose_time / time_unit
end_bottom = brentq(lambda b: exposure_solution(b, M2)[0] - end_exposure,
                    1e-6, end_exposure)
end_difference = exposure_solution(end_bottom, M2)[1]
end_cov = -np.expm1(-end_exposure)
floor_peak = largest_difference(M2, 1 / (4 * aspect))[0]
free_path = kT / (np.sqrt(2) * np.pi * collision_diameter**2 * total_pressure)
gamma = density * diameter / (4 * site_density)
film = growth_nm * 1e-9 * cycles
narrowed_M2 = 3 * beta * ((depth - film) / (diameter - 2 * film))**2
size_factor = (diameter / (diameter - collision_diameter))**2
sticky_peak = largest_difference(3 * M2)[0]

print(f"Hole diameter: {diameter*1e9:.0f} nm")
print(f"Hole depth: {depth*1e9:.0f} nm")
print(f"Aspect ratio L/d: {aspect:.1f}")
print(f"Reaction probability beta: {beta:.4f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor pressure: {pressure/torr:.3f} Torr")
print(f"Total pressure with carrier: {total_pressure/torr:.1f} Torr")
print(f"Site density: {site_density*1e-18:.1f} nm^-2")
print(f"Precursor molar mass: {molar_mass:.1f} g/mol")
print(f"Mean speed: {speed:.1f} m/s")
print(f"Knudsen diffusivity: {diffusivity*1e4:.4f} cm2/s")
print(f"M^2: {M2:.4f}")
print(f"M: {np.sqrt(M2):.4f}")
print(f"Ceiling M^2/8: {M2/8:.5f}")
print(f"Two-term peak: {M2/8*(1-M2/12):.5f}")
print(f"Peak, exposure equation: {peak:.5f}")
print(f"Peak, direct simulation: {direct_peak:.5f}")
print(f"Peak, ramped mouth pressure: {ramp_peak:.5f}")
print(f"Mouth coverage at peak: {mouth_cov:.4f}")
print(f"Bottom coverage at peak: {bottom_cov:.4f}")
print(f"Mean coverage at peak: {mean_cov:.4f}")
print(f"Time unit: {time_unit:.4f} s")
print(f"Time of peak: {-np.log1p(-mouth_cov)*time_unit:.4f} s")
print(f"Early bottom/mouth coverage ratio: {early_ratio:.4f}")
print(f"Saturated growth per cycle: {growth_nm:.3f} nm")
print(f"Peak thickness difference per cycle: {growth_nm*peak:.5f} nm")
print(f"Long dose: {dose_time:.1f} s")
print(f"Mouth coverage after long dose: {end_cov:.4f}")
print(f"Difference after long dose: {end_difference:.6f}")
print(f"Leading-order value of it: {M2/2*end_cov*(1-end_cov):.6f}")
print(f"Fitted relative correction / M^2: {correction:.5f}")
for m, value in scan.items():
    print(f"M^2 = {m:.1f}: peak {value:.5f}, ceiling {m/8:.5f}")
print(f"Peak with reactive floor, diffusion: {floor_peak:.5f}")
print(f"Free-molecular peak, inert floor: {ball_inert:.5f}")
print(f"Free-molecular peak, reactive floor: {ball_floor:.5f}")
print(f"Free-molecular, L/d = {long_aspect:.0f}, same M^2: {ball_long:.5f}")
print(f"Fraction of entering molecules consumed at start, rough: {beta*(4*aspect+1):.4f}")
print(f"Assumed collision diameter: {collision_diameter*1e9:.1f} nm")
print(f"Mean free path, identical-molecule formula: {free_path*1e6:.1f} um")
print(f"Identical-molecule mean free path / hole diameter: {free_path/diameter:.0f}")
print(f"Stored gas / wall sites, gamma: {gamma:.2e}")
print(f"Test peak ratio at gamma = {gamma_test:.2f}: {storage_ratio:.4f}")
print(f"Film after {cycles} saturated cycles: {film*1e9:.1f} nm")
print(f"M^2 in the narrowed hole: {narrowed_M2:.4f}")
print(f"M^2 factor from molecular size: {size_factor:.4f}")
print(f"Peak if beta is three times larger: {sticky_peak:.5f}")
print(f"Ceiling if beta is three times larger: {3*M2/8:.5f}")
print("checks complete")
```

It prints:

```
Hole diameter: 50 nm
Hole depth: 500 nm
Aspect ratio L/d: 10.0
Reaction probability beta: 0.0010
Temperature: 523 K
Precursor pressure: 0.010 Torr
Total pressure with carrier: 1.0 Torr
Site density: 2.5 nm^-2
Precursor molar mass: 401.3 g/mol
Mean speed: 166.1 m/s
Knudsen diffusivity: 0.0277 cm2/s
M^2: 0.3000
M: 0.5477
Ceiling M^2/8: 0.03750
Two-term peak: 0.03656
Peak, exposure equation: 0.03658
Peak, direct simulation: 0.03658
Peak, ramped mouth pressure: 0.03658
Mouth coverage at peak: 0.5242
Bottom coverage at peak: 0.4876
Mean coverage at peak: 0.4999
Time unit: 0.3261 s
Time of peak: 0.2422 s
Early bottom/mouth coverage ratio: 0.8667
Saturated growth per cycle: 0.050 nm
Peak thickness difference per cycle: 0.00183 nm
Long dose: 1.5 s
Mouth coverage after long dose: 0.9900
Difference after long dose: 0.001606
Leading-order value of it: 0.001492
Fitted relative correction / M^2: -0.08306
M^2 = 0.1: peak 0.01240, ceiling 0.01250
M^2 = 0.3: peak 0.03658, ceiling 0.03750
M^2 = 1.0: peak 0.11524, ceiling 0.12500
M^2 = 3.0: peak 0.29743, ceiling 0.37500
M^2 = 6.0: peak 0.48750, ceiling 0.75000
Peak with reactive floor, diffusion: 0.03836
Free-molecular peak, inert floor: 0.03964
Free-molecular peak, reactive floor: 0.04157
Free-molecular, L/d = 40, same M^2: 0.03771
Fraction of entering molecules consumed at start, rough: 0.0410
Assumed collision diameter: 0.7 nm
Mean free path, identical-molecule formula: 24.9 um
Identical-molecule mean free path / hole diameter: 498
Stored gas / wall sites, gamma: 9.23e-07
Test peak ratio at gamma = 0.02: 1.0399
Film after 40 saturated cycles: 2.0 nm
M^2 in the narrowed hole: 0.3516
M^2 factor from molecular size: 1.0286
Peak if beta is three times larger: 0.10455
Ceiling if beta is three times larger: 0.11250
checks complete
```
